Dyakonov-Perel spin relaxation and the persistent helix in two dimensions

Suppose that the spin of electrons in a quantum well is given a single lifetime, estimated as one over the squared precession frequency times the time between collisions. Three things go wrong. The collision time is the wrong time when scattering is mainly forward. The lifetime depends on the direction of the spin, by a large factor when the Rashba and Dresselhaus couplings are similar. And at equal couplings the estimate predicts decay for a spiral pattern of spin that does not decay at all. The theorem below replaces the estimate by a tensor, extends it to spin waves, and identifies the conserved pattern.

**Setting and assumptions**

Atomic units are used, with ħ = 1. The well lies in the (001) plane, with x along [100], y along [010] and z along the normal. One electron has the Hamiltonian

H = k²/2m + α(k_y σ_x − k_x σ_y) + β(k_x σ_x − k_y σ_y) + V(r).

Here σ are the Pauli matrices, α is the Rashba and β the linear Dresselhaus coupling, and V does not act on spin. Take α, β ≥ 0, not both zero. The spin-orbit part is ½Ω·σ with

Ω = 2(αk_y + βk_x, −αk_x − βk_y, 0).

It is convenient to use the right-handed axes 1 = [110], 2 = [−110], 3 = z, with

e₁ = (1, 1, 0)/√2, e₂ = (−1, 1, 0)/√2,
k₁ = (k_x + k_y)/√2, k₂ = (k_y − k_x)/√2.

Projecting Ω on these axes gives

Ω₁ = (Ω_x + Ω_y)/√2 = √2(α − β)(k_y − k_x) = 2(α − β)k₂,
Ω₂ = (Ω_y − Ω_x)/√2 = −√2(α + β)(k_x + k_y) = −2(α + β)k₁.

With v = k/m and Q± = 2m(α ± β), these become

Ω₁ = Q₋v₂, Ω₂ = −Q₊v₁. (1)

Parts A and B of the theorem rest on a kinetic description with these assumptions:

(i) The electrons are degenerate, so the spin is carried at one wave number k, and the spin splitting is much smaller than the Fermi energy.
(ii) Scattering is elastic and spin-independent. Its rate W(φ) per unit angle depends on the scattering angle φ alone and is even in φ. It is weak: k times the mean free path is large.
(iii) Precession between momentum-changing collisions is small, Ωτ₁ ≪ 1, and no other τ_l is much longer than τ₁, where

1/τ_l = ∫ W(φ)(1 − cos lφ) dφ. (2)

Part C needs none of these three.

**Theorem**

A. To leading order in Ωτ₁, a uniform spin density S obeys dS/dt = −ΓS with

Γ_xx = Γ_yy = 2k²τ₁(α² + β²),
Γ_xy = Γ_yx = 4αβk²τ₁,
Γ_zz = 4k²τ₁(α² + β²),

and Γ_xz = Γ_yz = 0. With D = v²τ₁/2, the rates along axes 1, 2 and 3 are DQ₊², DQ₋² and D(Q₊² + Q₋²).

B. To the same order, and for qvτ₁ ≪ 1, spin waves with wave vector q along axis 1 decay at the rates

D(q² + Q₋²),
D[q² + Q₊² + Q₋²/2 ± √(Q₋⁴/4 + 4q²Q₊²)].

The smallest of these rates over all q is D[Q₋²/2 − Q₋⁴/(16Q₊²)].

C. If α = β, the helical spin pattern

P(x₁) = e₃ cos Qx₁ − e₁ sin Qx₁, Q = 4mα,

is conserved for every spin-independent V(r), whatever the size of Ωτ₁.

**Lemma 1: precession**

For H = ½Ω·σ the Heisenberg equation, with [σ_j, σ_i] = 2iε_jil σ_l, gives

dσ_i/dt = i[H, σ_i] = (i/2)Ω_j · 2iε_jil σ_l = −ε_jil Ω_jσ_l = ε_ijl Ω_jσ_l.

The last step exchanges two indices of ε. Thus the spin s of an electron with fixed k obeys ds/dt = Ω×s.

**Lemma 2: collisions**

Let s(θ) be the spin density of electrons moving at angle θ. Collisions bring spin in from other angles and take it out:

C[s](θ) = ∫ W(φ)[s(θ − φ) − s(θ)] dφ.

For s ∝ exp(ilθ) the bracket contributes the factor exp(−ilφ) − 1. Since W is even, the sine part integrates to zero, and C[s] = −s/τ_l with τ_l from equation (2). The angular average, l = 0, is not relaxed.

Together the lemmas give the kinetic equation

∂s/∂t + v·∇s = Ω×s + C[s]. (3)

Two effects have been dropped: the spin-dependent part of the velocity, and the spin splitting in the energy balance of a collision. At first order each enters through a symmetrized product of the form

½{a·σ, s·σ} = a·s,

where a stands for Ω or its derivative with respect to k. The product contains no spin matrix and therefore converts spin into charge density. A return to spin costs a second factor of splitting over Fermi energy. With E_F = k²/2m the resulting rate is of order (Ω/E_F)²/τ₁, to be compared with the rate of order Ω²τ₁ that is kept below. It is smaller by the factor 1/(E_Fτ₁)². Since E_Fτ₁ is half of k times the mean free path, assumption (ii) makes this factor small. The estimate concerns these two effects only; other quantum corrections to the kinetic description can be of first order in 1/(E_Fτ₁).

**Proof of part A**

Write ⟨…⟩ for the average over θ, and split s = S + δ with S = ⟨s⟩ and ⟨δ⟩ = 0. Because Ω is linear in k, ⟨Ω⟩ = 0. The average of equation (3) for a uniform density is then

dS/dt = ⟨Ω×δ⟩.

Subtracting it from equation (3) leaves

dδ/dt = Ω×S + C[δ] + (Ω×δ − ⟨Ω×δ⟩).

The source Ω×S contains the harmonics l = ±1 alone, so it builds up a δ of order Ωτ₁S. The last bracket is smaller than the source by one factor Ωτ₁. It also feeds the harmonics l = ±2, but their response stays small because τ₂ is not much longer than τ₁. With very strong backscattering τ₂ can be so long that this step fails. After a few τ₁, δ follows S, which changes at a rate of order Ω²τ₁, so dδ/dt is smaller than δ/τ₁ by (Ωτ₁)². To leading order, Lemma 2 gives

0 = Ω×S − δ/τ₁, hence δ = τ₁ Ω×S.

Inserting this and using Ω×(Ω×S) = Ω(Ω·S) − Ω²S,

dS_i/dt = −τ₁(⟨Ω²⟩δ_ij − ⟨Ω_iΩ_j⟩)S_j = −Γ_ij S_j, (4)

where δ_ij is the unit matrix. The averages follow from ⟨k_x²⟩ = ⟨k_y²⟩ = k²/2 and ⟨k_xk_y⟩ = 0:

⟨Ω_x²⟩ = 4(α²⟨k_y²⟩ + β²⟨k_x²⟩) = 2k²(α² + β²) = ⟨Ω_y²⟩,
⟨Ω_xΩ_y⟩ = −4⟨(αk_y + βk_x)(αk_x + βk_y)⟩ = −4αβ(⟨k_y²⟩ + ⟨k_x²⟩) = −4αβk².

Thus Γ_xx = τ₁⟨Ω_y²⟩, Γ_xy = −τ₁⟨Ω_xΩ_y⟩ and Γ_zz = τ₁⟨Ω_x² + Ω_y²⟩, as stated.

In axes 1, 2, 3, equation (1) and ⟨v₁²⟩ = ⟨v₂²⟩ = v²/2 give τ₁⟨Ω₁²⟩ = DQ₋² and τ₁⟨Ω₂²⟩ = DQ₊², while ⟨Ω₁Ω₂⟩ = 0. Equation (4) is then diagonal. Spin along 1 is relaxed by Ω₂, spin along 2 by Ω₁, and spin along z by both. ∎

The factor τ₁ has a simple meaning. Between changes of direction the spin turns by a small angle of order Ωτ₁ with random sign. In a time t there are about t/τ₁ such turns, so the mean squared angle is of order (Ωτ₁)²t/τ₁ = Ω²τ₁t. More frequent scattering slows the relaxation.

**Remark 1: where proportionality to τ₁ ends**

For pure Rashba coupling, the relaxation of spin along z can be solved without assumption (iii). There Ω = Ω_R(sin θ, −cos θ, 0) with Ω_R = 2αk. Let r = (cos θ, sin θ, 0) be the direction of motion. Then

Ω×e₃ = (Ω_y, −Ω_x, 0) = −Ω_R r,
Ω×r = Ω_R(sin²θ + cos²θ)e₃ = Ω_R e₃.

The form s = S_z e₃ + p r therefore closes under precession. Since r has l = ±1,

dS_z/dt = Ω_R p, dp/dt = −Ω_R S_z − p/τ₁.

For a time dependence exp(λt) these give λ(λ + 1/τ₁) = −Ω_R², so that

λ = [−1 ± √(1 − 4Ω_R²τ₁²)]/(2τ₁).

For small Ω_Rτ₁ the slow root is −Ω_R²τ₁(1 + Ω_R²τ₁² + …), which is part A with its first correction. For Ω_Rτ₁ > 1/2 a spin density that starts along z oscillates while its envelope decays at the rate 1/(2τ₁), so longer τ₁ then means slower decay. In-plane spin involves further harmonics and does not follow this formula. At Ω_Rτ₁ = 1 the root is λτ₁ = −0.5 + 0.866i, and this value was found in the spectrum of equation (3) on an angular grid.

**Proof of part B**

For s ∝ exp(iqx₁) the gradient term in equation (3) moves to the right-hand side as −iqv₁s. The operator that replaces Ω× is

L = −iqv₁ + Ω×.

It again contains the harmonics l = ±1 alone, so the argument of part A gives dS/dt = τ₁⟨L²⟩S, provided that qvτ₁ ≪ 1 as well. Expanding the square,

L²S = −q²v₁²S − 2iqv₁Ω×S + Ω×(Ω×S).

By equation (1), τ₁⟨v₁Ω⟩ = −DQ₊e₂, because ⟨v₁v₂⟩ = 0. Hence

dS/dt = −Dq²S + 2iDqQ₊ e₂×S − ΓS.

With e₂×e₃ = e₁ and e₂×e₁ = −e₃, the components are

dS₁/dt = −D(q² + Q₊²)S₁ + 2iDqQ₊S₃,
dS₂/dt = −D(q² + Q₋²)S₂,
dS₃/dt = −D(q² + Q₊² + Q₋²)S₃ − 2iDqQ₊S₁.

The second equation stands alone. The first and third form a Hermitian two-by-two matrix of decay rates. Its diagonal elements have mean D(q² + Q₊² + Q₋²/2) and half-difference DQ₋²/2, and its off-diagonal element has modulus 2DqQ₊. The eigenvalues are the mean plus or minus the root of the summed squares, as stated.

For the minimum of the lower branch, set R = √(Q₋⁴/4 + 4q²Q₊²), so that q² = R²/(4Q₊²) − Q₋⁴/(16Q₊²). The lower rate divided by D becomes

R²/(4Q₊²) − R + Q₊² + Q₋²/2 − Q₋⁴/(16Q₊²)
= (R − 2Q₊²)²/(4Q₊²) + Q₋²/2 − Q₋⁴/(16Q₊²).

The square vanishes at R = 2Q₊², that is, at

q² = Q₊² − Q₋⁴/(16Q₊²).

This is positive, since |Q₋| ≤ Q₊ for α, β ≥ 0. The remaining terms are the stated minimum. It lies below DQ₋², the least rate of the separate S₂ branch, when α ≠ β; when α = β both are zero. ∎

Two limits show what the formula contains. For pure Rashba coupling Q₊ = Q₋, and the slowest wave along axis 1 decays at DQ₊²(1/2 − 1/16) = (7/16)DQ₊², against DQ₊² for uniform in-plane spin. For α = β one has Q₋ = 0, and the two coupled branches become D(q − Q₊)² and D(q + Q₊)². The first vanishes at q = Q₊ = 4mα. So far this zero is a leading-order result for weak precession; part C removes that restriction.

**Proof of part C**

By equation (1), the spin-orbit energy ½(Ω₁σ₁ + Ω₂σ₂) at α = β is −2αk₁σ₂. Since σ₂² = 1, the square can be completed:

H = (k₁ − 2mασ₂)²/2m + k₂²/2m − 2mα² + V.

Define the position-dependent spin rotation

U = exp(2imαx₁σ₂) = cos(Qx₁/2) + iσ₂ sin(Qx₁/2), Q = 4mα.

With k₁ = −i∂/∂x₁, differentiation of U gives U†k₁U = k₁ + 2mασ₂. The shift cancels the coupling, while V commutes with U because it contains no spin matrix. Therefore

U†HU = k²/2m + V − 2mα². (5)

The right-hand side commutes with σ₃, so H commutes with Uσ₃U†. As σ₃ anticommutes with σ₂, σ₃U† = Uσ₃, and with σ₂σ₃ = iσ₁

Uσ₃U† = U²σ₃ = (cos Qx₁ + iσ₂ sin Qx₁)σ₃ = σ₃ cos Qx₁ − σ₁ sin Qx₁.

This operator is P(x₁)·σ. Its expectation value is constant in time. ∎

The conserved quantity is the overlap of the spin density with P, integrated over all space. By equation (5) a helix of finite extent still spreads as the spinless density does, so its local amplitude can fall.

The same argument applied to σ₁ conserves the helix shifted by a quarter period, and σ₂ itself commutes with H. An interaction that depends on the positions of the electrons alone commutes with the product of their rotations U, so it does not damp the total helix amplitude either.

The mechanism can be read from Ω = −Qv₁e₂. The axis of precession is fixed, and the angle turned in a time dt is −Qv₁dt = −Q dx₁. The total angle depends on the displacement along axis 1, not on the path or on the number of collisions. An electron that leaves one point of the helix arrives at another with the spin that already prevails there. A uniform spin along z has no such match, and neither has a helix of opposite handedness.

The proof was checked by the evolution of one electron in a non-separable two-dimensional potential, with m = 1 and a periodic box of side 2π that fits the helix Q = 2. The helix amplitude, initially 1, changed by at most 3·10⁻¹³ over 20 atomic units of time. In the same potential the overlap with the initial pattern fell as low as −0.47 for the opposite helix and −0.38 for uniform S_z. With α = 0.75 and β = 0.25, which leaves α + β unchanged, the original helix fell to −0.065. These three values show that the patterns are not conserved; coherent motion of one electron does not supply a relaxation rate. The lowest 20 levels at α = β also agreed with the spinless levels, doubled and shifted by −2mα², as equation (5) requires.

**Remark 2: a cubic term damps the helix**

The cubic Dresselhaus coupling is γ(σ_x k_xk_y² − σ_y k_yk_x²). With

k_xk_y² = k³(cos θ − cos 3θ)/4, k_yk_x² = k³(sin θ + sin 3θ)/4,

its first harmonic adds γk²/4 to β, and its third harmonic adds the field

Ω⁽³⁾ = −2β₃k(cos 3θ, sin 3θ, 0), β₃ = γk²/4.

In a well the linear coupling comes from the same bulk term, with β = −γ⟨k_z²⟩ before the addition. For β > 0 both γ and β₃ are therefore negative, and the addition lowers β. Let the total β, including this addition, equal α. The helix then has the complex amplitude h = ie₁ + e₃, since the real part of h exp(iQx₁) is P. The linear operator gives

Lh = −iQv₁h − Qv₁e₂×h = Qv₁(e₁ − ie₃) − Qv₁(e₁ − ie₃) = 0

at every angle. What remains is the source Ω⁽³⁾×h. It has l = ±3 and relaxes with τ₃, so the argument of part A applies with τ₃ in place of τ₁. The field has magnitude 2|β₃|k and equal mean squares along axes 1 and 2. It relaxes the component along 1 at the rate 2β₃²k²τ₃ and that along z at 4β₃²k²τ₃. The helix contains both with equal weight, so its rate is the mean,

3β₃²k²τ₃.

This is the leading order for weak precession and for a cubic rate much smaller than DQ².

**Worked example**

Take the round model parameters m = 0.1, k = 0.008, α = 2·10⁻⁴ and β = 1·10⁻⁴, all in atomic units. For scattering choose

W(φ) = (1 − g²)/[2πτ_c(1 − 2g cos φ + g²)], g = 0.5, τ_c = 10⁴.

Summing the geometric series shows that 2πτ_cW = 1 + 2Σ g^l cos lφ, with l running from 1. Equation (2) then gives 1/τ_l = (1 − g^l)/τ_c, so that

τ₁ = 10⁴/0.5 = 2·10⁴ (0.48 ps), τ₃ = 10⁴/0.875 = 1.14·10⁴.

The collision time τ_c is half of τ₁, and its use in part A would make every rate too small by a factor of two.

The assumptions can now be examined. The largest precession frequency is 2(α + β)k = 4.8·10⁻⁶. This is 1.5% of the Fermi energy k²/2m = 3.2·10⁻⁴, and it gives Ωτ₁ = 0.096. The Fermi energy corresponds to a temperature of 101 K, so assumption (i) restricts the example to temperatures well below that. Assumption (ii) sets a further limit. Collisions between electrons also change the direction in which a spin is carried, and they become more frequent as the temperature rises. The example leaves them out, so it applies only where they are rare on the scale of τ₁. With v = 0.08 the mean free path is vτ₁ = 1600, so k times the mean free path is 12.8. That is large, but 1/(E_Fτ₁) is still 0.16. Quantum corrections of first order in this quantity can change the lifetimes by the order of ten percent, so the further figures below serve to compare formula and grid, not to predict a measurement.

The remaining inputs are

D = 0.08²·2·10⁴/2 = 64, Q₊ = 6·10⁻⁵, Q₋ = 2·10⁻⁵.

The uniform rates and lifetimes follow:

axis 2: 64·(2·10⁻⁵)² = 2.56·10⁻⁸, or 940 ps;
axis 1: 64·(6·10⁻⁵)² = 2.30·10⁻⁷, or about 100 ps;
axis z: their sum, 2.56·10⁻⁷, or 94 ps.

The in-plane lifetimes differ by (Q₊/Q₋)² = 9, although α is no more than twice β. In crystal axes the same anisotropy appears as Γ_xy = 1.02·10⁻⁷ beside Γ_xx = 1.28·10⁻⁷.

Diagonalizing equation (3) on the angular grid, without the expansion in Ωτ₁, changes these three rates by less than 0.5%, which is below (Ωτ₁)² = 0.9%. With both couplings reduced tenfold, the tensor obtained from the grid agrees with part A to 1.1·10⁻⁵ of its largest element, and doubling the scattering rate halves Γ_zz.

The slowest wave along axis 1 has q = 6.00·10⁻⁵ and the rate

64·[2·10⁻¹⁰ − (2·10⁻⁵)⁴/(16·(6·10⁻⁵)²)] = 1.26·10⁻⁸,

a lifetime of 1.9 ns. This is about twice that of the longest-lived uniform spin. The factor is not special to these couplings: by part B it is 1/[1/2 − Q₋²/(16Q₊²)], which lies between 2 and 16/7 whenever α and β differ.

At α = β = 1.5·10⁻⁴ the sum of the couplings is unchanged, and Q = 4·0.1·1.5·10⁻⁴ = 6·10⁻⁵. The pitch is 2π/Q = 1.05·10⁵ bohr, or 5.5 micrometres. In the linear model this helix does not decay. A cubic coupling of magnitude |β₃| = 10⁻⁵ gives it the rate 3·10⁻¹⁰·6.4·10⁻⁵·1.14·10⁴ = 2.2·10⁻¹⁰, a lifetime of about 110 ns from this mechanism alone. This β₃ is a small model value: at this k it corresponds to |γ| = 4|β₃|/k² = 0.625 atomic units, or 2.5 eV Å³, several times below the values reported for GaAs. The rate grows as γ², and |γ| = 11 eV Å³ would give |β₃| = 4.4·10⁻⁵ and a lifetime of about 6 ns. In a real well other mechanisms, such as spatial fluctuations of the Rashba coupling, can make it shorter still. The numerical output lists the formula and grid values side by side.

Values computed for the example and the checks

```
INPUT (atomic units)
mass 0.1, wave number k 0.008
alpha 2.00e-04, beta 1.00e-04
collision time 10000.0, forward parameter 0.5
SCATTERING AND SCALES (atomic units)
tau1 20000.0 = 0.4838 ps; tau3 11428.6
Fermi energy 3.200e-04, largest Omega 4.800e-06
largest Omega*tau1 0.0960 (no unit)
k times mean free path 12.80 (no unit)
diffusion constant D 64.000
Q_plus 6.000e-05, Q_minus 2.000e-05
RELAXATION TENSOR, crystal axes (atomic units)
G_xx 1.2800e-07, G_xy 1.0240e-07, G_zz 2.5600e-07
weak-coupling test, largest relative error 1.1e-05
G_zz ratio when scattering is doubled 0.50000
UNIFORM SPIN: formula rate, kinetic rate (a.u.), formula lifetime (ps)
axis 2 [-110]: 2.5600e-08, 2.5569e-08, 944.9
axis 1 [110]: 2.3040e-07, 2.3107e-07, 105.0
axis 3 z: 2.5600e-07, 2.5704e-07, 94.5
SLOWEST SPIN WAVE, alpha and beta as above (atomic units)
wave number: formula 5.9977e-05, kinetic 5.9987e-05
rate: formula 1.2622e-08, kinetic 1.2602e-08
formula lifetime 1916.4 ps
EQUAL COUPLINGS
alpha = beta = 1.50e-04, Q = 6.000e-05 (atomic units)
pitch 104719.8 bohr = 5.542 micrometre
cubic beta3 1.0e-05: rate formula 2.1943e-10, kinetic 2.1931e-10 a.u.
lifetime with cubic term, formula 110235.6 ps
STRONG PRECESSION, Omega*tau1 = 1
pure Rashba alpha 3.1250e-03 a.u.
root times tau1: -0.5000 +0.8660 i (no unit)
helix rate times tau1 at alpha = beta = 3.1250e-03 a.u.: 6e-16
QUANTUM EVOLUTION IN A POTENTIAL (mass 1, box 2 pi, Q = 2, no unit)
time span 0 to 20 a.u., 40 samples after start
alpha = beta = 0.5: largest change of helix 3e-13
same, opposite handedness: lowest overlap -0.474
same, uniform S_z: lowest overlap -0.384
alpha 0.75, beta 0.25, helix: lowest overlap -0.065
20 levels against doubled, shifted spinless levels: 4e-14 a.u.
```
